# Rescaling the InAs Kane energy to remove spurious gap states

An eight-band calculation of an InAs channel can acquire unphysical gap states when its mesh is refined. One can keep a tabulated Kane energy and hope that the mesh stays too coarse to resolve the unphysical short-wavelength solutions, or change the Kane energy so that refinement no longer puts states in the gap. With the parameters below, the first choice puts a propagating solution in the middle of the gap at $k=6.8\ \mathrm{nm^{-1}}$ along [001]. Foreman's rescaling removes it at fixed conduction edge mass, provided that the valence parameters pass a definiteness test.

## Hamiltonian and conventions

The bulk valence edge is the zero of energy, $E_g$ is the gap and $\Delta$ the spin-orbit splitting. Let

$$C=\frac{\hbar^2}{2m_0}=0.0381\ \mathrm{eV\,nm^2},\qquad q_i=\sqrt C\,k_i,\qquad \kappa=q^2 .$$

The basis is one $s$ orbital and three $p$ orbitals $X,Y,Z$, each with two spins. Inversion asymmetry and strain are left out. The matrix is

$$H=\begin{pmatrix}E_g+S\kappa & B\\ B^\dagger & V\end{pmatrix},\qquad B_i=i\sqrt{E_P}\,q_i,\qquad V=-F+H_{so}.$$

Here $E_P=2m_0P^2/\hbar^2$ is the Kane energy for the interband matrix element $P$, and $S$ collects the free-electron term and the remote bands' effect on the conduction band. The remote-band valence form is

$$F_{ii}=l q_i^2+t(\kappa-q_i^2),\qquad F_{ij}=6g_3q_iq_j,$$

with $l=g_1+4g_2$ and $t=g_1-2g_2$. The $g_i$ are Luttinger parameters without the conduction-band contribution; the full ones are $\gamma_i$. Finally $H_{so}=(\Delta/3)(\mathbf L\cdot\boldsymbol\sigma-1)$. Since $\mathbf L\cdot\boldsymbol\sigma$ is $1$ for $J=3/2$ and $-2$ for $J=1/2$, $H_{so}$ has eigenvalues $0$ and $-\Delta$.

## What fixed edge mass implies

Take $\mathbf k$ along $z$. The state $s\uparrow$ couples only to $Z\uparrow$, which spin-orbit coupling mixes with $p_+\downarrow$, where $p_+=(X+iY)/\sqrt2$ up to a phase. In the basis $(Z\uparrow,p_+\downarrow)$,

$$H_{so}=\frac{\Delta}{3}\begin{pmatrix}-1&\sqrt2\\ \sqrt2&-2\end{pmatrix}.$$

Its eigenvector at energy $0$ is $(\sqrt2,1)/\sqrt3$, and at $-\Delta$ it is $(1,-\sqrt2)/\sqrt3$. Thus $Z\uparrow$ has weight $2/3$ in the upper valence states and $1/3$ in the split-off state. Second-order perturbation theory in $B$ gives the conduction curvature at the edge:

$$\frac{m_0}{m_c}=S+\frac{E_P}{3}\left(\frac{2}{E_g}+\frac{1}{E_g+\Delta}\right).$$

The bracket equals $(3E_g+2\Delta)/[E_g(E_g+\Delta)]$, so

$$E_P(S)=\left(\frac{m_0}{m_c}-S\right)\frac{3E_g(E_g+\Delta)}{3E_g+2\Delta}.$$

Foreman's choice is $S=0$.

The valence parameters must move with $E_P$. Near the upper valence edge, eliminating the conduction band adds

$$\frac{B_i^*B_j}{0-E_g}=-\frac{E_P}{E_g}q_iq_j$$

to the $p$ block. This raises both $l$ and $6g_3$ by $E_P/E_g$ and leaves $t$ unchanged. Because $g_1=(l+2t)/3$ and $g_2=(l-t)/6$, holding the full $\gamma_i$ fixed requires

$$g_1=\gamma_1-\frac{E_P}{3E_g},\qquad g_{2,3}=\gamma_{2,3}-\frac{E_P}{6E_g}.$$

The heavy- and light-hole edge masses are then preserved. The split-off mass is not. That state has weight $1/3$ on $Z$ and $2/3$ on $p_+$, so its remote curvature is $(l+2t)/3=g_1$, and the conduction band adds its repulsion:

$$\frac{m_0}{m_{so}}=g_1+\frac{E_P}{3(E_g+\Delta)}.$$

## Numbers for InAs

The inputs are rough low-temperature values: $E_g=0.417$ eV, $\Delta=0.39$ eV, $m_c=0.026\,m_0$, $\gamma_{1,2,3}=20.0,\ 8.5,\ 9.2$, and an original $E_P=21.5$ eV. The bracket in the mass formula is $2/0.417+1/0.807=6.035\ \mathrm{eV^{-1}}$, and $m_0/m_c=38.46$. Hence

$$S=38.46-\frac{21.5\times6.035}{3}=-4.79,\qquad E_P(0)=\frac{3\times38.46}{6.035}=19.12\ \mathrm{eV}.$$

| Quantity | Original | Rescaled |
|---|---:|---:|
| $S$ | −4.79 | 0 |
| $E_P$ (eV) | 21.50 | 19.12 |
| $g_1$ | 2.81 | 4.72 |
| $g_2$ | −0.09 | 0.86 |
| $g_3$ | 0.61 | 1.56 |
| $l$ | 2.44 | 8.15 |
| $t$ | 3.00 | 3.00 |
| $m_{so}/m_0$ | 0.086 | 0.079 |

An 11% reduction of $E_P$ more than triples $l$, because $l=\gamma_1+4\gamma_2-E_P/E_g$ is a small difference of large numbers. Changing $E_P$ without changing the $g_i$ would lower the [001] light-hole inverse mass, $\gamma_1+2\gamma_2=37$, by $\tfrac23(21.50-19.12)/0.417=3.8$, or about 10%.

## Where the spurious branch comes from

Along [001] the heavy hole $p_+\uparrow$ separates, with energy $-t\kappa$. The other three states of one spin sector give

$$\det\begin{pmatrix}E_g+S\kappa-E&i\sqrt{E_P\kappa}&0\\-i\sqrt{E_P\kappa}&-b&\sqrt2\Delta/3\\0&\sqrt2\Delta/3&-c\end{pmatrix}=0,$$

where $b=l\kappa+\Delta/3+E$ and $c=t\kappa+2\Delta/3+E$. Expanding along the first row,

$$(E_g+S\kappa-E)\left(bc-\frac{2\Delta^2}{9}\right)+E_P\kappa\,c=0 .$$

Set $w=E_g-E$ and $d=l(2\Delta/3+E)+t(\Delta/3+E)$. Multiplying out the hole factor,

$$bc-\frac{2\Delta^2}{9}=lt\,\kappa^2+d\,\kappa+E(E+\Delta),$$

and collecting powers of $\kappa$ gives the cubic

$$\begin{aligned}0={}&Slt\,\kappa^3+(wlt+Sd+E_Pt)\kappa^2\\&+\left[wd+SE(E+\Delta)+E_P(E+2\Delta/3)\right]\kappa+wE(E+\Delta).\end{aligned}$$

In the gap the constant term is positive. If $S<0$ and $l,t>0$, the polynomial is negative at large $\kappa$, so it must cross zero at some positive $\kappa$. A real wavevector therefore exists at every gap energy. Physically, the conduction diagonal turns downward at large $k$, and the interband coupling, which grows only as $\sqrt\kappa$, cannot hold it up.

At midgap the roots are as follows, in $\mathrm{nm^{-1}}$; an imaginary value is a decay constant.

- Original: $k=6.78$, $2.05i$ and $0.264i$.
- Rescaled: $k=2.03i$ and $0.264i$.

The slow evanescent wave, which governs interband tunnelling, is unchanged to the digits shown. The propagating root has disappeared. Diagonalizing the full matrix and locating its midgap crossing gives original spurious wavevectors of 5.03 along [110] and 4.70 along [111]. For comparison, $2\pi/a=10.4\ \mathrm{nm^{-1}}$ with a rough lattice constant $a=0.606$ nm. The spurious branch thus lies inside the Brillouin zone along [001], at a wavevector too large for an expansion about the zone centre to be trusted.

## How the branch leaves as $S$ approaches zero

Let $S\to0^-$ with $m_c$ and $\gamma_i$ fixed. On the spurious root $\kappa$ grows while $S\kappa$ stays finite. Dividing the cubic by $t\kappa^2$ and dropping terms that vanish leaves $Sl\kappa+wl+E_P=0$, or

$$|S|\kappa\longrightarrow E_g-E+\frac{E_P}{l}.$$

The wavevector diverges as $|S|^{-1/2}$. At midgap along [001] the crossings are:

| $S$ | $E_P$ (eV) | $k$ ($\mathrm{nm^{-1}}$) |
|---:|---:|---:|
| −2 | 20.11 | 6.86 |
| −0.5 | 19.37 | 12.0 |
| −0.1 | 19.17 | 26.1 |
| −0.01 | 19.12 | 81.9 |

The crossings at $S=-4.79$ and $-2$ are nearly equal, and in between the branch moves inward, to $6.23\ \mathrm{nm^{-1}}$ at $S=-3.5$. The limiting formula shows why: $E_P/l$ falls from $8.8$ to $3.5$ eV as $l$ grows, which nearly cancels the smaller $|S|$ in the denominator. A partial rescaling may therefore gain little, or even bring the branch to a smaller wavevector.

For small positive $S$ the same balance gives $\kappa\simeq-(w+E_P/l)/S$. This root does not propagate, but it decays very fast. A transfer-matrix code then carries exponentials of widely different size. Setting $S$ to zero identically removes this root as well, and the cubic becomes a quadratic.

## Gap theorem for every direction

Suppose $S\ge0$ and $F$ has no negative eigenvalue for any direction of $\mathbf k$. Since $H_{so}\le0$, also $V\le0$. For $0<E<E_g$ the matrix $E-V$ is then positive and invertible.

Let an eigenvector have conduction part $s$ and valence part $v$. The lower row of $H\psi=E\psi$ gives $v=(E-V)^{-1}B^\dagger s$. If $s$ vanished, $v$ would vanish too, so $s\ne0$. Inserting $v$ in the upper row,

$$\left[E_g+S\kappa-E+B(E-V)^{-1}B^\dagger\right]s=0 .$$

The first three terms sum to a positive number and the last is a non-negative matrix. The bracket is positive definite, which contradicts the equation. No real wavevector has an energy in the gap.

The proof survives in a channel with uniform kinetic parameters if barriers only raise the conduction edge and lower the valence edge. It also survives when the conduction and valence components are each expanded in a finite orthonormal set of functions, because the projected blocks keep their signs. Refinement then cannot create gap states.

An empty gap does not make every mesh safe. A centred first difference vanishes on a sawtooth that alternates from point to point, so at $S=0$ such a conduction component costs almost no energy. In the channel treated below, a centred mesh of 0.1 nm spacing has false states starting 0.7 meV above the conduction edge, far below the true first subband at 72 meV. Placing the conduction and valence components on staggered points, with one-sided differences between them, removes these states.

The condition on $F$ is easy to inspect in symmetry directions. For a unit vector $\mathbf k/k$, the eigenvalues are

- [001]: $l,\ t,\ t$;
- [110]: $g_1+g_2\pm3g_3$ and $t$;
- [111]: $g_1+4g_3$, and $g_1-2g_3$ twice.

For rescaled InAs the smallest of these is $g_1+g_2-3g_3=0.90$. Sampling 150 random directions as well finds nothing lower. Diagonalizing $H$ in all 153 directions, at 45 wavevectors from 0.01 to 100 $\mathrm{nm^{-1}}$, leaves the gap empty.

## Algorithm and cost

```
input Eg, Delta, mc, gamma1, gamma2, gamma3
S  = 0
EP = (m0/mc)*3*Eg*(Eg+Delta)/(3*Eg+2*Delta)
g1 = gamma1 - EP/(3*Eg)
g2 = gamma2 - EP/(6*Eg)
g3 = gamma3 - EP/(6*Eg)
for n in [001], [110], [111] and sampled unit vectors:
    build the 3x3 form F(n)
    if lowest eigenvalue < 0: reject parameters
compare old and new bands over the energies in use
assemble the device Hamiltonian with S, EP, g1, g2, g3
```

The parameter change is a handful of operations, and the definiteness test needs one $3\times3$ diagonalization per direction. Neither changes the size of the device matrix. In a dense plane-wave calculation with indices $-N,\ldots,N$ and three components, that size is $3(2N+1)$ and the diagonalization cost grows as its cube.

## Failure modes

**Indefinite transverse holes.** In $g_1+g_2-3g_3$ the shifts proportional to $E_P/E_g$ are $-1/3-1/6+3/6=0$. The combination equals $\gamma_1+\gamma_2-3\gamma_3$, whatever $E_P$ is. Its $p$ orbital is perpendicular to $\mathbf k$ and has no direct coupling to the conduction band. For the present $\gamma_1$ and $\gamma_2$ it changes sign at $\gamma_3=9.5$, only 0.3 above the value used. With $\gamma_3=9.7$ it is $-0.60$, and a hole branch along [110] bends upward through midgap at $k=3.80\ \mathrm{nm^{-1}}$. The diagonal energy of this orbital, $0.60\kappa-\Delta/3=0.33-0.13=0.20$ eV, already accounts for the crossing near 0.21 eV. The cure must come from the valence parameters.

**Loss of longitudinal definiteness.** If the original $S$ is positive, going to $S=0$ raises $E_P$ and lowers $l$. The test on $F$ can then fail after rescaling although it passed before. With $S>0$ and a definite $F$ there is no propagating gap solution to remove.

**A ceiling on the conduction band.** At $S=0$ and $E>E_g$, the eliminated equation makes $E-E_g$ an expectation value of $B(E-V)^{-1}B^\dagger$. Because $E-V>F$, the inverse is smaller than $F^{-1}$ when $F$ is positive definite, and

$$E-E_g<E_P\,\mathbf q\cdot F^{-1}\mathbf q .$$

The right side is independent of $k$, since $F$ scales as $k^2$, and it is approached as $k\to\infty$. Along [001] it is $E_P/l$, which puts the ceiling at $0.417+19.12/8.15=2.76$ eV. Replacing $l$ by $g_1+g_2+3g_3$ or $g_1+4g_3$ gives 2.28 eV along [110] and 2.16 eV along [111]. Short-wavelength states have thus been moved out of the gap and pile up below these energies. A transport calculation that reaches them is outside the model.

**Hard walls.** At $S=0$ the conduction component has no second derivative of its own. If only the valence components are set to zero at the walls, a uniform $s$ with $v=0$ solves the equations at $E=E_g$ for zero in-plane wavevector, because $B^\dagger$ then only differentiates $s$ across the channel. Its confinement energy is zero. Finite barriers lift this state, but a very deep valence barrier brings the artefact back gradually. In the channel below, with the conduction barrier kept at 1.0 eV, deepening the valence barrier from 0.3 to 3 and 30 eV lowers the first subband from 72 to 52 and 26 meV.

## A 10 nm channel

Consider a [001] InAs channel 10 nm wide in a 20 nm periodic cell, at zero in-plane wavevector. The model barriers raise the conduction edge by 1.0 eV and lower the valence edge by 0.3 eV; the profile is smoothed by a Gaussian of standard deviation 0.3 nm. All kinetic parameters keep their InAs values. Plane-wave diagonalization of one spin sector, without heavy holes, gives these numbers of gap states:

| Cutoff ($\mathrm{nm^{-1}}$) | Original | Rescaled |
|---:|---:|---:|
| 4.40 | 0 | 0 |
| 12.57 | 2 | 0 |
| 18.85 | 2 | 0 |

The lowest cutoff lies below the bulk spurious wavevector of 6.78, and the other two lie above it. The original parameters look sound until the basis is improved. A real-space mesh with staggered differences behaves likewise: the original set has no gap states at 0.4 nm spacing and has some at 0.2 nm. With centred differences it has them already at 1 nm, so a coarse mesh is not always a refuge.

The rescaled first subband lies 72.2 meV above the bulk conduction edge, and the last increase of cutoff moves it by about $2\times10^{-7}$ meV. Enlarging the cell to 30 nm moves it by 0.006 meV. The model profile matters far more: smoothing widths of 0.15 and 0.6 nm give 70.4 and 77.4 meV. At the 4.40 cutoff the original set gives 73.5 meV against 72.2 meV. Bulk dispersion does not explain this 1.3 meV: at $k=0.2$ and $0.5\ \mathrm{nm^{-1}}$ the two bulk energies differ by 0.03 and 0.3 meV, and the subband energy corresponds to a bulk $k$ of 0.24. It is not a cutoff effect, since the smooth first-subband state of the original set stays at 73.5 meV up to the 18.85 cutoff. Its source was not identified.

## Use for real InAs channels

The gap and mass are typical of InAs, but the barriers are a model. In InAs/AlSb the barrier's valence edge lies above that of InAs, so the channel version of the theorem does not cover the whole InAs gap. Real layers also have their own $E_P$ and $g_i$, which raises the question of operator ordering at interfaces; the uniform-parameter proof does not settle it. The edge mass depends much more on temperature than on the choice between the two parameter sets. With a rough 300 K gap of 0.35 eV and $S$, $E_P$ held fixed, the edge mass falls from 0.026 to $0.0218\,m_0$ (original) or $0.0222\,m_0$ (rescaled). This overstates the fall, because the part of the gap change caused by phonons should not be put into the mass formula in this way; thermal expansion alone, roughly 0.02 eV, gives about $0.025\,m_0$ for both sets. If the mass at the operating temperature is known, the rescaling should be repeated with it.

Other effects can be sized for a sheet density of $10^{12}\ \mathrm{cm^{-2}}$ in one spin-degenerate subband. The Fermi wavevector is $\sqrt{2\pi n}=0.25\ \mathrm{nm^{-1}}$. Combining it in quadrature with the subband's equivalent $k$ in the bulk dispersion gives a zero-temperature filling of about 59 meV; the eight-band subband dispersion gives 59 to 60 meV, depending on the in-plane direction. At 300 K the chemical potential lies about 53 meV above the subband edge, compared with $k_BT=26$ meV, so the electrons are moderately degenerate. With a rough inversion-asymmetry coefficient $\gamma_D=0.03\ \mathrm{eV\,nm^3}$, the confined splitting $2\gamma_Dk_z^2k_F$ for an in-plane wavevector along [100] is 0.9 meV. Band anisotropy at $k=0.5\ \mathrm{nm^{-1}}$ is 5.5 meV between [001] and [111] for the rescaled set and 6.7 meV for the original one. Rescaling lowers the energy by 0.3 meV along [001] and raises it by 0.9 meV along [111].

For a uniform field $\mathcal E$, the semiclassical interband tunnelling exponent is $(2/e\mathcal E)\int_0^{E_g}|\mathrm{Im}\,k|\,dE$ on the slow branch. At 0.1 MV/cm it is 17.4 for both sets. That field is above the rough bulk breakdown field of InAs, 0.04 MV/cm, at which the exponent is about 43 for both, so the numbers compare the parameter sets and do not predict a device current. At a rough L-valley energy of 0.7 eV above the conduction edge, reached at $k=1.3\ \mathrm{nm^{-1}}$, the original band is 6 meV lower. Beyond that energy the model lacks the L-valley states, whichever Kane energy is used.
